# S² from up-down overlaps, and the false contamination without q_ij: test program

```python
# Result under test: for a determinant with Nu up and Nd down orbitals,
#   <S^2> = ((Nu-Nd)/2)^2 + (Nu+Nd)/2 - sum_ij |O_ij|^2   (units hbar^2),
# O_ij = up-down spatial overlap. In PAW/ultrasoft form
#   O_ij = <u~_i|d~_j> + sum_ab <u~_i|p_a> q_ab <p_b|d~_j>.
# Omitting q for a closed shell gives the false value 2 Tr Q - Tr Q^2,
# Q_ij = sum_ab <u~_i|p_a> q_ab <p_b|u~_j>.
# phi: true partial waves, phi~: pseudo waves, p: projectors,
# q_ab = <phi_a|phi_b> - <phi~_a|phi~_b> inside the sphere. Lengths in bohr.
import numpy as np


def spin_squared(overlap):
    nu, nd = overlap.shape
    return ((nu - nd) / 2)**2 + (nu + nd) / 2 - np.sum(abs(overlap)**2)


# ---- determinant formula against explicit spin operators in Fock space ----
n_space = 3
n_modes = 2 * n_space


def annihilator(mode):
    lower = np.array([[0., 1.], [0., 0.]])
    result = np.eye(1)
    for k in range(n_modes):
        factor = np.diag([1., -1.]) if k < mode else np.eye(2)
        result = np.kron(result, lower if k == mode else factor)
    return result


ann = [annihilator(k) for k in range(n_modes)]
up, down = ann[:n_space], ann[n_space:]
s_plus = sum(a.T @ b for a, b in zip(up, down))
s_x = (s_plus + s_plus.T) / 2
s_y = (s_plus - s_plus.T) / 2j
s_z = sum(a.T @ a - b.T @ b for a, b in zip(up, down)) / 2
s_sq = s_x @ s_x + s_y @ s_y + s_z @ s_z


def fock_determinant(c_up, c_down):
    state = np.zeros(2**n_modes, complex)
    state[0] = 1
    for coeff, ops in ((c_up, up), (c_down, down)):
        for orbital in coeff.T:
            state = sum(c * a.T for c, a in zip(orbital, ops)) @ state
    return state


rng = np.random.default_rng(4)


def random_unitary(n):
    z = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return np.linalg.qr(z)[0]


fock_error = 0.0
for nu, nd in ((1, 1), (2, 1), (1, 2), (2, 2), (3, 1), (2, 0)):
    cu = random_unitary(n_space)[:, :nu]
    cd = random_unitary(n_space)[:, :nd]
    state = fock_determinant(cu, cd)
    o = cu.conj().T @ cd
    direct = np.vdot(state, s_sq @ state).real
    fock_error = max(fock_error, abs(direct - spin_squared(o)))
    raised = s_plus @ state
    assert abs(np.vdot(raised, raised).real - nd + np.sum(abs(o)**2)) < 1e-11
assert fock_error < 1e-11
cu = random_unitary(n_space)[:, :2]
closed = fock_determinant(cu, cu)
assert abs(np.vdot(closed, s_sq @ closed)) < 1e-11

# ---- radial model: quadrature split at the sphere radius ----
rc = 1.0
zetas = np.array([1.0, 2.0])
x1, w1 = np.polynomial.legendre.leggauss(60)
x2, w2 = np.polynomial.legendre.leggauss(200)
r_max = 40.0
r = np.concatenate([rc * (x1 + 1) / 2, rc + (r_max - rc) * (x2 + 1) / 2])
weight = np.concatenate([w1 * rc / 2, w2 * (r_max - rc) / 2]) * r**2
inside = r < rc


def inner(f, g):
    return (f * weight) @ g.T


def slater(z, radius):
    return 2 * z**1.5 * np.exp(-z * radius)


class Augmentation:
    def __init__(self, bump):
        # bump: height added at r=0 to the second pseudo wave
        shape = np.where(inside, (1 - (r / rc)**2)**2, 0.0)
        self.true = np.array([slater(z, r) for z in zetas])
        smooth = np.array([slater(z, rc) * (1 + z * rc / 2
                           - z * r**2 / (2 * rc)) for z in zetas])
        self.pseudo = np.where(inside, smooth, self.true)
        self.pseudo[1] += bump * shape
        weighted = shape * self.pseudo
        self.proj = np.linalg.solve(inner(weighted, self.pseudo), weighted)
        assert np.allclose(inner(self.proj, self.pseudo), np.eye(2), atol=1e-9)
        self.true_in = inner(self.true * inside, self.true)
        self.pseudo_in = inner(self.pseudo * inside, self.pseudo)
        self.q = self.true_in - self.pseudo_in

    def pseudise(self, psi):
        # inverse of psi = psi~ + sum_a (phi_a - phi~_a) <p_a|psi~>
        c = np.linalg.solve(inner(self.proj, self.true), inner(self.proj, psi))
        return psi + c.T @ (self.pseudo - self.true)

    def overlaps(self, psi_up, psi_down):
        pu, pd = self.pseudise(psi_up), self.pseudise(psi_down)
        bare = inner(pu, pd)
        correction = inner(self.proj, pu).T @ self.q @ inner(self.proj, pd)
        return bare, correction


aug = Augmentation(0.0)
assert np.all(aug.pseudo[:, inside] <= aug.true[:, inside] + 1e-12)
phi1, phi2 = aug.true[:1], aug.true[1:]
s = inner(phi1, phi2)[0, 0]
s_formula = 8 * np.prod(zetas)**1.5 / np.sum(zetas)**3
assert abs(s - s_formula) < 1e-11

print("sphere radius = %.1f bohr; exponents = %.1f, %.1f 1/bohr"
      % (rc, zetas[0], zetas[1]))
print("largest Fock-space deviation of <S^2> = %.1e hbar^2" % fock_error)
for a, b in ((0, 0), (0, 1), (1, 1)):
    print("waves %d,%d in sphere: true %.5f, pseudo %.5f, q %.5f"
          % (a + 1, b + 1, aug.true_in[a, b], aug.pseudo_in[a, b], aug.q[a, b]))


def report(label, bare, correction):
    false, correct = spin_squared(bare), spin_squared(bare + correction)
    print("%s: <S^2> without q = %.5f hbar^2" % (label, false))
    print("%s: <S^2> with q = %.5f hbar^2" % (label, correct + 0.0
          if abs(correct) > 5e-6 else 0.0))
    return false, correct


# one closed pair
bare, corr = aug.overlaps(phi2, phi2)
print("one pair: pseudo norm = %.5f, Q = %.5f" % (bare[0, 0], corr[0, 0]))
false, correct = report("one pair", bare, corr)
assert abs(correct) < 1e-9 and false > 0.1
assert abs(false - (2 * aug.q[1, 1] - aug.q[1, 1]**2)) < 1e-9

# two closed pairs in orthonormalized functions
second = (phi1 - s * phi2) / np.sqrt(1 - s**2)
pair = np.vstack([phi2, second])
assert np.allclose(inner(pair, pair), np.eye(2), atol=1e-10)
bare, corr = aug.overlaps(pair, pair)
mix = np.array([[0, 1], [1 / np.sqrt(1 - s**2), -s / np.sqrt(1 - s**2)]])
big_q = mix @ aug.q @ mix.T
print("two pairs: Q11 = %.5f, Q12 = %.5f, Q22 = %.5f"
      % (big_q[0, 0], big_q[0, 1], big_q[1, 1]))
m = np.linalg.eigvalsh(bare)
print("two pairs: eigenvalues of 1-Q = %.5f, %.5f" % tuple(m))
print("two pairs: Tr Q = %.5f, Tr Q^2 = %.5f"
      % (np.trace(big_q), np.trace(big_q @ big_q)))
false, correct = report("two pairs", bare, corr)
assert abs(correct) < 1e-9
assert abs(false - 2 * np.trace(big_q) + np.trace(big_q @ big_q)) < 1e-9
assert abs(false - np.sum(1 - m**2)) < 1e-9
diagonal_only = np.sum(1 - np.diag(bare)**2)
print("two pairs: without q, off-diagonal overlaps dropped = %.5f hbar^2"
      % diagonal_only)
angle = 0.7
rot = np.array([[np.cos(angle), np.sin(angle)],
                [-np.sin(angle), np.cos(angle)]])
bare_rot, corr_rot = aug.overlaps(rot @ pair, pair)
assert abs(spin_squared(bare_rot) - false) < 1e-9
assert abs(spin_squared(bare_rot + corr_rot)) < 1e-9

# different orbitals for different spins: genuine contamination
bare, corr = aug.overlaps(phi1, phi2)
print("split pair: true overlap = %.5f, pseudo overlap = %.5f"
      % (s, bare[0, 0]))
false, correct = report("split pair", bare, corr)
assert abs(correct - (1 - s_formula**2)) < 1e-9
assert abs(false - correct) > 0.05

# orbital outside the span of the partial waves
z_out = 1.5
outside = slater(z_out, r)[None, :]
bare, corr = aug.overlaps(outside, outside)
false, correct = spin_squared(bare), spin_squared(bare + corr)
print("pair with exponent %.1f 1/bohr: <S^2> without q = %.5f hbar^2"
      % (z_out, false))
print("pair with exponent %.1f 1/bohr: <S^2> with q = %.2e hbar^2"
      % (z_out, correct))
# two partial waves are an incomplete set, so a small remainder is expected
assert 1e-9 < abs(correct) < 0.05 * abs(false)

# raised pseudo wave: pseudo norm above one, impossible negative result
bump = 2.0
raised_aug = Augmentation(bump)
bare, corr = raised_aug.overlaps(phi2, phi2)
print("raised pseudo wave: added height at r=0 = %.1f bohr^-3/2" % bump)
print("raised pseudo wave: pseudo norm = %.5f, Q = %.5f"
      % (bare[0, 0], corr[0, 0]))
false, correct = report("raised pseudo wave", bare, corr)
assert bare[0, 0] > 1 and false < 0 and abs(correct) < 1e-9

print("all good")
```

Running it gives:

```
sphere radius = 1.0 bohr; exponents = 1.0, 2.0 1/bohr
largest Fock-space deviation of <S^2> = 1.6e-15 hbar^2
waves 1,1 in sphere: true 0.32332, pseudo 0.26294, q 0.06039
waves 1,2 in sphere: true 0.48340, pseudo 0.32187, q 0.16152
waves 2,2 in sphere: true 0.76190, pseudo 0.39632, q 0.36558
one pair: pseudo norm = 0.63442, Q = 0.36558
one pair: <S^2> without q = 0.59751 hbar^2
one pair: <S^2> with q = 0.00000 hbar^2
two pairs: Q11 = 0.36558, Q12 = -0.26550, Q22 = 0.15592
two pairs: eigenvalues of 1-Q = 0.45381, 1.02469
two pairs: Tr Q = 0.52150, Tr Q^2 = 0.29894
two pairs: <S^2> without q = 0.74407 hbar^2
two pairs: <S^2> with q = 0.00000 hbar^2
two pairs: without q, off-diagonal overlaps dropped = 0.88505 hbar^2
split pair: true overlap = 0.83805, pseudo overlap = 0.67653
split pair: <S^2> without q = 0.54231 hbar^2
split pair: <S^2> with q = 0.29767 hbar^2
pair with exponent 1.5 1/bohr: <S^2> without q = 0.34332 hbar^2
pair with exponent 1.5 1/bohr: <S^2> with q = -3.85e-04 hbar^2
raised pseudo wave: added height at r=0 = 2.0 bohr^-3/2
raised pseudo wave: pseudo norm = 1.17104, Q = -0.17104
raised pseudo wave: <S^2> without q = -0.37134 hbar^2
raised pseudo wave: <S^2> with q = 0.00000 hbar^2
all good
```
